# How a donor-energy error spreads between compensating native defects: verification in Python

```python
"""
Result under test: for compensating native defects D+ and A-, lowering the
donor formation energy by delta multiplies BOTH concentrations by
exp(delta/2kT); at a fixed Fermi level the donor alone gains exp(delta/kT).
Symbols: E_D + F and E_A - F are formation energies (eV), F is the Fermi
level above the valence band edge, r = exp(delta/kT), D, A, n, p are
concentrations of donors, acceptors, electrons and holes (cm^-3), and
Q is the net fixed impurity charge density (e cm^-3).
CaF2 inputs are rough typical values, except E_D, which is chosen to put
F near midgap and so sets the printed carrier densities; the 1.5 eV gap
case is a model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq
from scipy.special import expit, gammaln

T = 1000.0
kT = const.k * T / const.e
delta = 0.1
r = np.exp(delta / kT)
root_r = np.sqrt(r)

# Site densities of the fluorite lattice, lattice constant in nm.
a_lat = 0.546
N_Ca = 4 / a_lat**3 * 1e21
N_D = 8 / a_lat**3 * 1e21      # fluorine sites
N_A = N_Ca                     # empty fluorine cubes
gap = 12.0
E_pair = 2.7
E_D = -4.65
E_A = E_pair - E_D
eps_r = 7.0

# Band density of states for the free-electron mass, cm^-3.
N_band = 2 * (const.m_e * const.k * T
              / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
t_grid = np.linspace(0, 8, 801)


def carriers(distance):
    """Fermi-Dirac density for a parabolic band, distance in eV."""
    occ = expit(-(t_grid**2 + distance / kT))
    integral = np.sum(2 * t_grid**2 * occ) * (t_grid[1] - t_grid[0])
    return N_band * 2 / np.sqrt(np.pi) * integral


def populations(F, ed, ea, eg):
    D = N_D * expit(-(ed + F) / kT)
    A = N_A * expit(-(ea - F) / kT)
    return D, A, carriers(eg - F), carriers(F)


def equilibrium(ed, ea, eg, Q=0.0):
    def charge(F):
        D, A, n, p = populations(F, ed, ea, eg)
        return D + p - A - n + Q
    F = brentq(charge, 0.0, eg, xtol=1e-13)
    return (*populations(F, ed, ea, eg), F)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# Main case: numerical neutrality against the closed result.
before = equilibrium(E_D, E_A, gap)
after = equilibrium(E_D - delta, E_A, gap)
c0 = np.sqrt(N_D * N_A) * np.exp(-E_pair / (2 * kT))
F0 = (E_A - E_D) / 2 + kT / 2 * np.log(N_D / N_A)
assert close(before[0], c0, 1e-5) and close(before[1], c0, 1e-5)
assert abs(before[4] - F0) < 1e-6
assert close(after[0] / before[0], root_r, 1e-5)
assert close(after[1] / before[1], root_r, 1e-5)
assert abs(after[4] - before[4] - delta / 2) < 1e-6
fixed_F = populations(before[4], E_D - delta, E_A, gap)
assert close(fixed_F[0] / before[0], r, 1e-5)
assert close(fixed_F[1], before[1], 1e-10)

# Opposite errors cancel; equal errors give the full factor.
opposite = equilibrium(E_D - delta, E_A + delta, gap)
equal = equilibrium(E_D - delta, E_A - delta, gap)
assert close(opposite[0], before[0], 1e-5)
assert abs(opposite[4] - before[4] - delta) < 1e-6
assert close(equal[0] / before[0], r, 1e-5)

# Carriers: Fermi-Dirac solution against nondegenerate formulas.
model_gap = 1.5
carrier_rows = []
for name, ed, ea in (("mixed", 0.4, 1.9),
                     ("carriers dominate", 0.9, 2.6),
                     ("donors and electrons", 0.2, 3.5)):
    old = equilibrium(ed, ea, model_gap)
    new = equilibrium(ed - delta, ea, model_gap)
    f = old[0] / (old[0] + old[3])
    gD, gA = new[0] / old[0], new[1] / old[1]
    bracket = np.sqrt(1 + f * (r - 1))
    assert close(gD, r / bracket, 1e-3)
    assert close(gA, bracket, 1e-3)
    assert close(gD * gA, r, 1e-4)
    carrier_rows.append((name, f, gD, gA))

# Local exponent with carriers and fixed charge, by central difference.
Q_test, step = 2e16, 1e-3
mid = equilibrium(0.4, 1.9, model_gap, Q_test)
low = equilibrium(0.4 - step, 1.9, model_gap, Q_test)
high = equilibrium(0.4 + step, 1.9, model_gap, Q_test)
slope_D = np.log(low[0] / high[0]) * kT / (2 * step)
share = mid[0] / sum(mid[:4])
assert abs(slope_D - (1 - share)) < 1e-3


# Fixed impurity charge in CaF2: quadratic result against root search.
def impurity_factors(ppm, entropy=0.0):
    Q = ppm * 1e-6 * N_Ca
    ea = E_A - entropy * kT
    old = equilibrium(E_D, ea, gap, Q)
    new = equilibrium(E_D - delta, ea, gap, Q)
    for state, ed in ((old, E_D), (new, E_D - delta)):
        product = N_D * N_A * np.exp(-(ed + ea) / kT)
        formula = (-Q + np.sqrt(Q * Q + 4 * product)) / 2
        assert close(state[0], formula, 1e-5)
    return new[0] / old[0], new[1] / old[1]


impurity_rows = [(ppm, S, *impurity_factors(ppm, S)) for ppm, S in
                 ((0.1, 0.0), (1.0, 0.0), (-1.0, 0.0), (1.0, 5.0))]


# Explicit canonical count: n free pairs and m bound complexes on cells.
def counted_means(pair_energy, binding, cells=1e6):
    n = np.arange(601)[:, None]
    m = np.arange(101)[None, :]
    log_w = (gammaln(cells + 1) - 2 * gammaln(n + 1) - gammaln(m + 1)
             - gammaln(cells - 2 * n - m + 1)
             - (n * pair_energy + m * (pair_energy - binding)) / kT)
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    return np.sum(n * w), np.sum(m * w)


free_old, bound_old = counted_means(1.5, 0.45)
free_new, bound_new = counted_means(1.5 - delta, 0.45)
# Finite counts shift the mean by about one quarter of a defect.
assert close(free_old, 1e6 * np.exp(-1.5 / (2 * kT)), 5e-3)
assert close(bound_old, 1e6 * np.exp(-1.05 / kT), 5e-3)
assert close(free_new / free_old, root_r, 3e-3)
assert close(bound_new / bound_old, r, 3e-3)

# Close pairs in fluorite: first shell recombines, second shell binds.
h = np.arange(-3.5, 4.0)
X, Y, Z = np.meshgrid(h, h, h)
dist = np.sqrt(X**2 + Y**2 + Z**2).ravel() * a_lat / 2
shells = np.unique(np.round(dist, 8))
r_pair = shells[1]
z_pair = int(np.sum(np.abs(dist - r_pair) < 1e-6))
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / eps_r
E_bind = coulomb / r_pair
pairs = z_pair * N_A * np.exp(-(E_pair - E_bind) / kT)


# Debye-Hueckel: screening length (nm) and energy lowering per ion (eV).
def debye(c):
    return np.sqrt(kT / (8 * np.pi * coulomb * c * 1e-21))


def lowering(c):
    return coulomb / (2 * debye(c))


# Radial screened Poisson equation for w = distance times potential.
x0 = np.linspace(0, 20, 201)
screen = solve_bvp(lambda x, y: np.vstack((y[1], y[0])),
                   lambda ya, yb: np.array([ya[0] - 1, yb[0]]),
                   x0, np.vstack((np.exp(-x0), -np.exp(-x0))), tol=1e-6)
assert screen.success
# Charging the ion from zero to full charge halves the potential shift.
q_nodes, q_weights = np.polynomial.legendre.leggauss(4)
charging = np.sum(q_weights / 2 * (q_nodes + 1) / 2)
shift = charging * screen.sol(0.0)[1] * coulomb / debye(c0)
assert close(-shift, lowering(c0), 1e-4)


def interacting(c_ideal):
    c = c_ideal
    for _ in range(100):
        c = c_ideal * np.exp(lowering(c) / kT)
    assert close(c, c_ideal * np.exp(lowering(c) / kT), 1e-10)
    return c


dh_factor = interacting(c0 * root_r) / interacting(c0)
c_entropy = equilibrium(E_D, E_A - 5 * kT, gap)[0]
dh_entropy = interacting(c_entropy * root_r) / interacting(c_entropy)


# Film with both faces held at the Fermi level of the neutral bulk
# before the donor energy is lowered: nonlinear Poisson.
def film_factor(L):
    strength = 0.5 * (L / debye(c0))**2
    x = np.linspace(0, 1, 401)
    guess = np.vstack((0.5 * np.log(r) * np.ones_like(x), 0 * x))

    def rhs(x, y):
        net = r * np.exp(-y[0]) - np.exp(y[0])
        return np.vstack((y[1], -strength * net))
    sol = solve_bvp(rhs, lambda ya, yb: np.array([ya[0], yb[0]]),
                    x, guess, tol=1e-6, max_nodes=20000)
    assert sol.success
    return r * np.exp(-sol.sol(0.5)[0])


films = [(L, film_factor(L)) for L in (2.0, 50.0, 1000.0)]
lam_new = debye(c0 * root_r)
for L, factor in films:
    y_mid = 0.5 * np.log(r) * (1 - 1 / np.cosh(L / (2 * lam_new)))
    assert close(factor, r * np.exp(-y_mid), 0.02)  # linearized profile
assert close(films[0][1], r, 2e-3)
assert close(films[-1][1], root_r, 1e-3)

level_distance = 2.0
other_state = 2 * np.exp(-level_distance / kT)

print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Donor energy lowered by: {delta:.2f} eV")
print(f"Fixed-Fermi-level donor factor: {r:.3f}")
print(f"Compensated factor, formula: {root_r:.3f}")
print("CaF2, rough inputs:")
print(f"Lattice constant: {a_lat:.3f} nm; gap: {gap:.1f} eV")
print(f"Pair energy: {E_pair:.2f} eV; permittivity: {eps_r:.1f}")
print(f"E_D: {E_D:.2f} eV; E_A: {E_A:.2f} eV")
print(f"Fluorine sites: {N_D:.3e} cm^-3")
print(f"Interstitial sites: {N_A:.3e} cm^-3")
print(f"D before: {before[0]:.3e}; after: {after[0]:.3e} cm^-3")
print(f"A before: {before[1]:.3e}; after: {after[1]:.3e} cm^-3")
print(f"D at fixed Fermi level: {fixed_F[0]:.3e} cm^-3")
print(f"Solved factors D, A: {after[0]/before[0]:.3f}, "
      f"{after[1]/before[1]:.3f}")
print(f"Fermi level before, after: {before[4]:.4f}, {after[4]:.4f} eV")
print(f"Opposite errors, D factor: {opposite[0]/before[0]:.3f}")
print(f"Equal errors, D factor: {equal[0]/before[0]:.3f}")
print(f"Electrons, holes: {before[2]:.1e}, {before[3]:.1e} cm^-3")
print(f"Neutral to charged donors, level {level_distance:.1f} eV above F: "
      f"ratio {other_state:.1e}")
print("Net impurity charge (ppm of Ca sites), entropy (k), D, A factors:")
for ppm, S, gD, gA in impurity_rows:
    print(f"  {ppm:+.1f} ppm, {S:.0f} k: {gD:.3f}, {gA:.3f}")
print(f"c with pair entropy 5 k: {c_entropy:.3e} cm^-3")
print(f"Debye length before, after: {debye(c0):.1f}, {lam_new:.1f} nm")
print(f"Debye-Hueckel lowering per ion: {1000*lowering(c0):.2f} meV")
print(f"Factor with Debye-Hueckel: {dh_factor:.3f}")
print(f"Same with pair entropy 5 k: {dh_entropy:.3f}")
print(f"Close pair distance: {r_pair:.3f} nm; sites: {z_pair}")
print(f"Continuum binding: {E_bind:.3f} eV")
print(f"Close pairs: {pairs:.2e} cm^-3; per free donor: {pairs/c0:.1e}")
print("Film thickness and midplane donor factor:")
for L, factor in films:
    print(f"  {L:.0f} nm: {factor:.3f}")
print(f"Model gap {model_gap:.1f} eV: donor share f, D and A factors:")
for name, f, gD, gA in carrier_rows:
    print(f"  {name}: f={f:.3f}, {gD:.3f}, {gA:.3f}")
print(f"Local donor exponent, solved: {slope_D:.4f}; "
      f"formula: {1-share:.4f}")
print(f"Counted free and bound factors: {free_new/free_old:.3f}, "
      f"{bound_new/bound_old:.3f}")
print("finished without a failed check")
```

Output:

```
Temperature: 1000 K; kT: 0.08617 eV
Donor energy lowered by: 0.10 eV
Fixed-Fermi-level donor factor: 3.191
Compensated factor, formula: 1.786
CaF2, rough inputs:
Lattice constant: 0.546 nm; gap: 12.0 eV
Pair energy: 2.70 eV; permittivity: 7.0
E_D: -4.65 eV; E_A: 7.35 eV
Fluorine sites: 4.915e+22 cm^-3
Interstitial sites: 2.457e+22 cm^-3
D before: 5.461e+15; after: 9.756e+15 cm^-3
A before: 5.461e+15; after: 9.756e+15 cm^-3
D at fixed Fermi level: 1.743e+16 cm^-3
Solved factors D, A: 1.786, 1.786
Fermi level before, after: 6.0299, 6.0799 eV
Opposite errors, D factor: 1.000
Equal errors, D factor: 3.191
Electrons, holes: 1.2e-10, 6.2e-11 cm^-3
Neutral to charged donors, level 2.0 eV above F: ratio 1.7e-10
Net impurity charge (ppm of Ca sites), entropy (k), D, A factors:
  +0.1 ppm, 0 k: 1.969, 1.620
  +1.0 ppm, 0 k: 2.935, 1.087
  -1.0 ppm, 0 k: 1.087, 2.935
  +1.0 ppm, 5 k: 1.936, 1.648
c with pair entropy 5 k: 6.653e+16 cm^-3
Debye length before, after: 55.2, 41.3 nm
Debye-Hueckel lowering per ion: 1.86 meV
Factor with Debye-Hueckel: 1.800
Same with pair entropy 5 k: 1.837
Close pair distance: 0.453 nm; sites: 24
Continuum binding: 0.454 eV
Close pairs: 2.84e+12 cm^-3; per free donor: 5.2e-04
Film thickness and midplane donor factor:
  2 nm: 3.191
  50 nm: 2.901
  1000 nm: 1.786
Model gap 1.5 eV: donor share f, D and A factors:
  mixed: f=0.756, 1.958, 1.630
  carriers dominate: f=0.009, 3.159, 1.010
  donors and electrons: f=0.969, 1.805, 1.768
Local donor exponent, solved: 0.6676; formula: 0.6676
Counted free and bound factors: 1.787, 3.191
finished without a failed check
```
